# Why paracrystal scattering peaks broaden and weaken with order: a numerical check

```python
"""One-dimensional paracrystal with independent Gaussian neighbour spacings.

Result under test, for an infinite chain and nonzero q:
    S(q) = sinh(u) / (cosh(u) - cos(q D)),   u = q^2 sigma^2 / 2
D: mean spacing, sigma: its standard deviation, q: lateral wave-vector transfer.
S is the mean of |sum_j exp(i q x_j)|^2 divided by the number of scatterers.
Near q = 2 pi m / D the peaks grow lower with the order m, and broader for as
long as a full width at half maximum exists, because
the variance of the distance between n-th neighbours grows as n sigma^2.
Lengths are in nm, wave vectors in 1/nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.linalg import toeplitz
from scipy.stats import norm

D, sigma = 28.0, 2.0
lines = 40                      # lines in one grain
ridge, ridge_spread = 12.0, 1.0  # mean ridge width and its standard deviation
energy_eV = 10000.0
angle_blur = 5.0e-5             # Gaussian angular resolution, full width at half maximum, rad
grazing = np.radians(0.2)       # incidence and exit angle
rho = -0.2                      # trial correlation of adjacent spacings
g = sigma / D
period = 2 * np.pi / D
orders = np.array([1, 2, 3, 4])
q_order = orders * period
u_order = (q_order * sigma) ** 2 / 2


def s_infinite(q, spread=sigma):
    u = (q * spread) ** 2 / 2
    return np.sinh(u) / (np.cosh(u) - np.cos(q * D))


def s_finite(q, count):
    phi = np.exp(1j * q * D - (q * sigma) ** 2 / 2)
    edge = phi * (1 - phi ** count) / (1 - phi) ** 2
    return ((1 + phi) / (1 - phi)).real - 2 / count * edge.real


def s_pairs(q, variances):
    """Pair sum for Gaussian separations; variances[n-1] is for n-th neighbours."""
    q = np.atleast_1d(q)
    count = len(variances) + 1
    n = np.arange(1, count)
    damping = np.exp(-np.outer(q ** 2 / 2, variances))
    return 1 + 2 * np.sum((1 - n / count) * damping * np.cos(np.outer(q * D, n)), axis=1)


def scan_peak(curve, m):
    """Position, height and full width at half maximum, read off a fine scan."""
    q = np.linspace(m - 0.5, m + 0.5, 20001) * period
    y = curve(q)
    top = int(np.argmax(y))
    half = y[top] / 2
    below = np.where(y <= half)[0]
    left, right = below[below < top], below[below > top]
    if len(left) == 0 or len(right) == 0:
        return q[top], y[top], np.nan
    a, b = left[-1], right[0]
    q_left = q[a] + (half - y[a]) / (y[a + 1] - y[a]) * (q[a + 1] - q[a])
    q_right = q[b - 1] + (half - y[b - 1]) / (y[b] - y[b - 1]) * (q[b] - q[b - 1])
    return q[top], y[top], q_right - q_left


# Definition: quadrature over the spacing density, then every pair of a short chain
spacing = np.linspace(D - 10 * sigma, D + 10 * sigma, 8001)
density = norm.pdf(spacing, D, sigma)
index = np.arange(12)
gap = index[:, None] - index[None, :]
for q in (0.07, 0.2244, 0.39, 0.67, 1.1):
    mean_phase = trapezoid(density * np.exp(1j * q * spacing), spacing)
    pairs = np.where(gap >= 0, mean_phase ** np.abs(gap),
                     np.conj(mean_phase) ** np.abs(gap))
    assert abs(pairs.sum().real / 12 - s_finite(q, 12)) < 1e-8

# Infinite chain: the end effect is proportional to 1/N once distant neighbours are
# uncorrelated, so explicit pair sums for N and 2N sites combine to remove it
q_test = np.array([0.1, period, 0.30, 2 * period, 0.6, 3 * period])
sum_short = s_pairs(q_test, sigma ** 2 * np.arange(1, 2000))
sum_long = s_pairs(q_test, sigma ** 2 * np.arange(1, 4000))
assert np.allclose(2 * sum_long - sum_short, s_infinite(q_test), rtol=1e-8, atol=0)

# Random chains: cumulative, independent and correlated disorder
rng = np.random.default_rng(7)
chains = 20000
site = np.arange(lines)
x_para = np.cumsum(rng.normal(D, sigma, (chains, lines)), axis=1)
x_fixed = site * D + rng.normal(0, sigma / np.sqrt(2), (chains, lines))
mix = (1 - np.sqrt(1 - 4 * rho ** 2)) / (2 * rho)
noise = rng.normal(0, sigma / np.sqrt(1 + mix ** 2), (chains, lines + 1))
x_corr = np.cumsum(D + noise[:, 1:] + mix * noise[:, :-1], axis=1)
covariance = toeplitz(np.r_[sigma ** 2, rho * sigma ** 2, np.zeros(lines - 3)])
var_corr = np.array([covariance[:n, :n].sum() for n in range(1, lines)])
var_fixed = np.full(lines - 1, sigma ** 2)


def check_mean(samples, expected):
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert abs(samples.mean() - expected) < 5 * error


for q in np.array([1.0, 1.03, 1.5, 2.0, 2.1, 3.0, 4.0]) * period:
    for x, expected in ((x_para, s_finite(q, lines)),
                        (x_fixed, s_pairs(q, var_fixed)[0]),
                        (x_corr, s_pairs(q, var_corr)[0])):
        check_mean(np.abs(np.exp(1j * q * x).sum(axis=1)) ** 2 / lines, expected)

# Peak heights, widths and shifts: scan of the full curve against the estimates
scan = np.array([scan_peak(s_infinite, m) for m in orders])
height_formula = 1 / np.tanh(u_order / 2)
width_formula = 4 / D * np.arcsin(np.sinh(np.minimum(u_order / 2, np.arcsinh(1.0))))
shift_formula = -q_order * sigma ** 2 / D ** 2 * np.tanh(u_order / 2)
assert np.allclose(scan[:, 1], height_formula, rtol=0.01)
assert np.allclose(scan[:3, 2], width_formula[:3], rtol=0.02)
assert np.allclose((scan[:, 0] - q_order)[1:3], shift_formula[1:3], rtol=0.05)
assert np.all(np.diff(scan[:, 1]) < 0) and np.all(np.diff(scan[:3, 2]) > 0)
assert np.isnan(scan[3, 2])     # the rising background removes one half-height point
q_right = np.linspace(4.0, 4.5, 5001) * period
right_minimum = s_infinite(q_right).min()
last_order_fixed_u = np.sqrt(np.arcsinh(1.0)) / (np.pi * g)

# Weak-disorder laws on a chain with a smaller spread
weak = 0.5
for m in (1, 2, 3):
    _, height, width = scan_peak(lambda q: s_infinite(q, weak), m)
    assert abs(height * (np.pi * m * weak / D) ** 2 - 1) < 0.01
    assert abs(width * D / (2 * np.pi * m * weak / D) ** 2 - 1) < 0.01

# Areas: full curve over one period, and the part above the fixed-u minimum
areas, excess = [], []
for m, u in zip(orders[:3], u_order[:3]):
    q = np.linspace(m - 0.5, m + 0.5, 20001) * period
    areas.append(trapezoid(s_infinite(q), q) / period)
    floor = np.sinh(u) / (np.cosh(u) + 1)
    part = 2 * quad(lambda t: np.sinh(u) / (np.cosh(u) - np.cos(t)) - floor, 0, np.pi)[0]
    excess.append(part / (2 * np.pi))
    assert abs(excess[-1] - (1 - np.tanh(u / 2))) < 1e-7
assert np.allclose(areas, 1, atol=0.02)

# Forward line of weight 2 pi / D, and the limit of the smooth part at small q
q = np.linspace(-0.5, 0.5, 40000) * period      # even count: q = 0 is not sampled
forward = trapezoid(s_finite(q, 400) - s_infinite(q), q) / period
assert abs(forward - 1) < 0.01
assert abs(s_infinite(1e-4) / g ** 2 - 1) < 1e-3

# Cause of broadening: bounded separation variance leaves the width nearly unchanged
fixed = np.array([scan_peak(lambda q: s_pairs(q, var_fixed), m) for m in (1, 2, 3)])
grain = np.array([scan_peak(lambda q: s_finite(q, lines), m) for m in (1, 2, 3)])
assert abs(fixed[2, 2] / fixed[0, 2] - 1) < 0.05
assert fixed[2, 1] < fixed[1, 1] < fixed[0, 1]
assert grain[2, 2] / grain[0, 2] > 3

# Photon wave number from k = E/c in atomic units, then instrument blur
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
k = energy_eV / hartree_eV * constants.fine_structure / bohr_nm
k_si = energy_eV * constants.e / (constants.hbar * constants.c) * 1e-9
assert abs(k / k_si - 1) < 1e-7
q_blur = k * angle_blur
blur_sd = q_blur / (2 * np.sqrt(2 * np.log(2)))
nodes, weights = np.polynomial.hermite.hermgauss(15)
weights = weights / np.sqrt(np.pi)


def s_blurred(q):
    return sum(w * s_finite(q + np.sqrt(2) * blur_sd * t, lines)
               for t, w in zip(nodes, weights))


blurred = np.array([scan_peak(s_blurred, m) for m in (1, 2, 3)])

# Ridge form factor with random widths: coherent part and diffuse part
q3 = q_order[:3]
width_nodes = ridge + np.sqrt(2) * ridge_spread * nodes
amplitude = 2 * np.sin(np.outer(q3, width_nodes) / 2) / q3[:, None]
mean_f = amplitude @ weights
diffuse = amplitude ** 2 @ weights - mean_f ** 2
s_grain = s_finite(q3, lines)
random_widths = rng.normal(ridge, ridge_spread, (chains, lines))
for i, q in enumerate(q3):
    f = 2 * np.sin(q * random_widths / 2) / q
    samples = np.abs((f * np.exp(1j * q * x_para)).sum(axis=1)) ** 2 / lines
    check_mean(samples, diffuse[i] + mean_f[i] ** 2 * s_grain[i])
diffuse_share = diffuse / (mean_f ** 2 * s_grain)

# A spread of line azimuths turns the line-length factor into 2 pi L / q
length = 2000.0
azimuth = np.linspace(-0.3, 0.3, 60001)
for q in q3:
    factor = (length * np.sinc(q * np.sin(azimuth) * length / (2 * np.pi))) ** 2
    assert abs(trapezoid(factor, azimuth) * q / (2 * np.pi * length) - 1) < 0.02
form_ratio = mean_f ** 2 / mean_f[0] ** 2
intensity = mean_f ** 2 * s_grain / q3
intensity = intensity / intensity[0]

# Geometry: sample rotation that puts the lateral transfer across the lines
out_angle = 2 * np.arcsin(q3 / (2 * k * np.cos(grazing)))
q_across = k * np.cos(grazing) * np.sin(out_angle)
q_along = k * (np.cos(grazing) * np.cos(out_angle) - np.cos(grazing))
assert np.allclose(np.hypot(q_across, q_along), q3)
rotation = np.degrees(np.arctan2(-q_along, q_across))
s_correlated = s_pairs(q3, var_corr)
touching = norm.cdf((ridge - D) / sigma)

print(f"mean spacing D = {D:.1f} nm, spread sigma = {sigma:.1f} nm")
print(f"relative disorder g = {g:.4f}")
print(f"lines per grain = {lines}, grain width = {lines * D:.0f} nm")
print(f"ridge width = {ridge:.1f} nm, its spread = {ridge_spread:.1f} nm")
print(f"photon energy = {energy_eV:.0f} eV, k = {k:.3f} 1/nm")
print(f"grazing angles = {np.degrees(grazing):.2f} deg")
print(f"period 2 pi/D = {period:.4f} 1/nm")
print(f"spread of 10th-neighbour distance = {np.sqrt(10) * sigma:.2f} nm")
print("Infinite chain: order, q_m (1/nm), u_m, range 1/u_m (neighbours)")
for m, q, u in zip(orders, q_order, u_order):
    print(f"  {m}  {q:.4f}  {u:.4f}  {1 / u:.2f}")
print("Height of S: order, scanned, coth formula, weak-disorder law")
for m, h, f in zip(orders, scan[:, 1], height_formula):
    print(f"  {m}  {h:.3f}  {f:.3f}  {1 / (np.pi * m * g) ** 2:.3f}")
print("FWHM (1/nm): order, scanned, arcsin formula, weak-disorder law")
for m, w, f in zip(orders[:3], scan[:3, 2], width_formula):
    print(f"  {m}  {w:.5f}  {f:.5f}  {(2 * np.pi * m * g) ** 2 / D:.5f}")
print("FWHM, orders 1-3 (1/angstrom):", *[f"{w / 10:.6f}" for w in scan[:3, 2]])
print("Peak shift, orders 2-3 (1/nm):", *[f"{s:.5f}" for s in shift_formula[1:3]])
print(f"order 4: half height = {scan[3, 1] / 2:.3f}, right minimum = {right_minimum:.3f}")
print(f"fixed-u limit on order for half height = {last_order_fixed_u:.2f}")
print("Area per period / (2 pi/D), orders 1-3:", *[f"{a:.4f}" for a in areas])
print("Part above minimum, orders 1-3:", *[f"{a:.4f}" for a in excess])
print(f"forward line weight / (2 pi/D), 400 lines = {forward:.4f}")
print("Grain of 40 lines: order, height, FWHM (1/nm), blurred FWHM (1/nm)")
for m, a, b in zip(orders, grain, blurred):
    print(f"  {m}  {a[1]:.3f}  {a[2]:.5f}  {b[2]:.5f}")
print(f"angular resolution = {angle_blur * 1e3:.3f} mrad, in q = {q_blur:.5f} 1/nm")
print("Independent displacements, 40 lines: order, height, FWHM (1/nm)")
for m, a in zip(orders, fixed):
    print(f"  {m}  {a[1]:.3f}  {a[2]:.5f}")
print("Form factor / order 1, orders 1-3:", *[f"{r:.4f}" for r in form_ratio])
print("Single-scattering coherent intensity at q_m with 1/q / order 1:", *[f"{r:.5f}" for r in intensity])
print("Diffuse / coherent at q_m, orders 1-3:", *[f"{r:.4f}" for r in diffuse_share])
print(f"Heights, spacing correlation {rho:.1f}:", *[f"{s:.3f}" for s in s_correlated])
print("Sample rotation, orders 1-3 (deg):", *[f"{r:.3f}" for r in rotation])
print(f"chance that adjacent ridges of exactly the mean width touch = {touching:.1e}")
print("all assertions hold")
```

It prints:

```
mean spacing D = 28.0 nm, spread sigma = 2.0 nm
relative disorder g = 0.0714
lines per grain = 40, grain width = 1120 nm
ridge width = 12.0 nm, its spread = 1.0 nm
photon energy = 10000 eV, k = 50.677 1/nm
grazing angles = 0.20 deg
period 2 pi/D = 0.2244 1/nm
spread of 10th-neighbour distance = 6.32 nm
Infinite chain: order, q_m (1/nm), u_m, range 1/u_m (neighbours)
  1  0.2244  0.1007  9.93
  2  0.4488  0.4028  2.48
  3  0.6732  0.9064  1.10
  4  0.8976  1.6114  0.62
Height of S: order, scanned, coth formula, weak-disorder law
  1  19.881  19.876  19.859
  2  5.037  5.032  4.965
  3  2.360  2.356  2.207
  4  1.502  1.499  1.241
FWHM (1/nm): order, scanned, arcsin formula, weak-disorder law
  1  0.00719  0.00720  0.00719
  2  0.02909  0.02917  0.02877
  3  0.06942  0.06972  0.06474
FWHM, orders 1-3 (1/angstrom): 0.000719 0.002909 0.006942
Peak shift, orders 2-3 (1/nm): -0.00046 -0.00146
order 4: half height = 0.751, right minimum = 0.767
fixed-u limit on order for half height = 4.18
Area per period / (2 pi/D), orders 1-3: 1.0056 1.0019 0.9981
Part above minimum, orders 1-3: 0.9497 0.8013 0.5755
forward line weight / (2 pi/D), 400 lines = 1.0000
Grain of 40 lines: order, height, FWHM (1/nm), blurred FWHM (1/nm)
  1  15.042  0.00978  0.01036
  2  4.732  0.03113  0.03135
  3  2.303  0.07176  0.07187
angular resolution = 0.050 mrad, in q = 0.00253 1/nm
Independent displacements, 40 lines: order, height, FWHM (1/nm)
  1  36.264  0.00498
  2  27.068  0.00501
  3  16.755  0.00509
Form factor / order 1, orders 1-3: 1.0000 0.0477 0.0646
Single-scattering coherent intensity at q_m with 1/q / order 1: 1.00000 0.00750 0.00329
Diffuse / coherent at q_m, orders 1-3: 0.0000 0.0462 0.0342
Heights, spacing correlation -0.2: 19.864 6.501 2.811
Sample rotation, orders 1-3 (deg): 0.127 0.254 0.381
chance that adjacent ridges of exactly the mean width touch = 6.2e-16
all assertions hold
```
